# Why trapezoidal time stepping rings after a gate-voltage step

Consider a disturbance $e$ that decays as $de/dt=\lambda e$, with $\lambda<0$. A one-step method with time step $h$ multiplies it by a dimensionless number $R$. The data are $\lambda$, an inverse time, and $h$, a time, so $R$ can depend only on $z=\lambda h$. The true factor is $e^{z}$.

The trapezoidal rule uses the mean of the old and new rates:
$$e^{\rm new}-e^{\rm old}=\tfrac{h\lambda}{2}\left(e^{\rm old}+e^{\rm new}\right).$$
Exchanging old and new while reversing the sign of $h$ leaves this equation unchanged. A step forward followed by a step backward therefore restores the start, so $R(-z)R(z)=1$. The exponential has this symmetry too, and it tends to $0$ at one end and to infinity at the other. But $R$ comes from solving a linear equation and is a ratio of polynomials, whose behaviour in modulus is the same at both ends. It cannot vanish at one end and diverge at the other, so its limit $R_\infty$ obeys $R_\infty^2=1$. The symmetry that makes the rule accurate for slow modes forbids it to damp infinitely fast ones.

The sign follows from collecting terms:
$$R_{\rm TR}(z)=\frac{1+z/2}{1-z/2}\;\longrightarrow\;-1\qquad(z\to-\infty).$$
For $z<0$ the numerator is smaller in modulus than the denominator, so no decaying mode grows. This also holds for complex $z$ with negative real part, which is A-stability. It limits the size of $R$ and says nothing about its sign, which is negative for $z<-2$. Ringing needs such a mode and something that excites it.

## What the gate step excites

Take a thin-film transistor with source and drain grounded. Let $\psi(x,t)$ be the channel potential and $u=V_G-V_T-\psi$ the local overdrive, where $V_G$ is the gate voltage and $V_T$ the threshold. In the gradual-channel approximation the electron sheet density is $n=C_iu/q$, with $C_i$ the gate capacitance per area and $q$ the elementary charge. Electrons drift with velocity $\mu\,\partial_x\psi=-\mu\,\partial_xu$, where $\mu$ is a constant mobility. Conservation of electrons gives
$$\frac{\partial u}{\partial t}=\mu\frac{\partial}{\partial x}\left(u\frac{\partial u}{\partial x}\right).$$

An ideal gate step leaves no time for charge to enter. The interior keeps $u=V_{\rm old}$, while at the grounded contacts $u$ jumps to $V_{\rm new}=V$. The profile now has a discontinuity at each end, and a discontinuity contains short wavelengths, which relax fastest.

Write $u=V+e$. To leading order in $e/V$, $u\,\partial_xu\approx V\partial_xe$, so $e$ diffuses with $D=\mu V$. On $N$ cells of length $\Delta x$,
$$\frac{de_j}{dt}=\frac{D}{\Delta x^2}\left(e_{j+1}-2e_j+e_{j-1}\right),\qquad e_0=e_N=0.$$
Insert $e_j\propto\sin(2j\theta_k)$ with $\theta_k=k\pi/2N$, which vanishes at both contacts. The neighbours sum to $2\cos(2\theta_k)\sin(2j\theta_k)$, and $2\cos2\theta_k-2=-4\sin^2\theta_k$. Hence
$$\lambda_k=-\frac{4D}{\Delta x^2}\sin^2\theta_k .$$

The initial error is $-\Delta V$ at every interior node, with $\Delta V=V_{\rm new}-V_{\rm old}$. Its projection on a mode needs $S_k=\sum_{j=1}^{N-1}\sin(2j\theta_k)$. Since $2\sin\theta_k\sin2j\theta_k=\cos(2j-1)\theta_k-\cos(2j+1)\theta_k$, the sum telescopes to
$$2\sin\theta_k\,S_k=\cos\theta_k-\cos(k\pi-\theta_k)=\left[1-(-1)^k\right]\cos\theta_k .$$
Even modes are absent, and odd ones have $S_k=\cot\theta_k$. Dividing by the squared norm $N/2$ and multiplying by the mode's value at the first node, $2\sin\theta_k\cos\theta_k$, gives the weight $(4/N)\cos^2\theta_k$. After $n$ steps
$$e_1^{\,n}=-\Delta V\sum_{k\ \rm odd}\frac4N\cos^2\theta_k\,[R(\lambda_kh)]^n .$$
Next to the contact, many stiff modes carry weights comparable to that of the slowest.

The current entering at one contact, counted positive when electrons enter, is $I=-WC_iD\,e_1/\Delta x$ for channel width $W$. Division by $\Delta x$ turns a voltage error at one node into a large current error.

## How long it rings

For $|z|\gg2$,
$$\ln|R_{\rm TR}|=\ln\frac{1-2/|z|}{1+2/|z|}\approx-\frac4{|z|}.$$
The amplitude falls by a factor $e$ in $|z|/4$ steps, a time $|\lambda|h^2/4$. A faster physical decay gives a longer numerical one. For the stiffest modes, $|\lambda|\approx4D/\Delta x^2$ and the time is $Dh^2/\Delta x^2$, so refining the mesh at fixed $h$ prolongs the ringing.

No mode changes sign if $h<2/|\lambda|_{\max}\approx\Delta x^2/2D$. Forward Euler, with factor $1+z$, becomes unstable at the same $z=-2$. Keeping every factor positive thus needs a step as small as an explicit method does. Less suffices to make the ringing transient. The negative factors shrink faster than that of the slowest mode when $4/(|\lambda|_{\max}h)>|\lambda|_{\min}h$, that is for $h<2/\sqrt{|\lambda|_{\min}|\lambda|_{\max}}$, a bound larger by about $2N/\pi$.

## How TR-BDF2 breaks the symmetry

TR-BDF2 takes a trapezoidal step to the fraction $\gamma$ of the interval, then finishes with a formula that uses the rate at the end alone:
$$e^{\rm new}=a_0e^{\rm old}+a_1e^{\gamma}+b\,h\lambda e^{\rm new}.$$
Exactness for $1$, $s$ and $s^2$, with $s$ the time in units of $h$, requires
$$a_0+a_1=1,\qquad \gamma a_1+b=1,\qquad \gamma^2a_1+2b=1 .$$
Twice the second minus the third gives $a_1=1/[\gamma(2-\gamma)]$. Then $b=(1-\gamma)/(2-\gamma)$ and $a_0=-(1-\gamma)^2/[\gamma(2-\gamma)]$. The complete factor is
$$R_{\rm TB}=\frac{a_1R_{\rm TR}(\gamma z)+a_0}{1-bz}.$$
As $z\to-\infty$ the numerator tends to the finite value $a_0-a_1$ while the denominator diverges. Hence $R_{\rm TB}\to0$ for any $0<\gamma<1$.

The choice $\gamma=2-\sqrt2$ makes $b=\gamma/2\equiv d=1-1/\sqrt2$, so both stages solve with the same matrix in a linear problem. Now $\gamma(2-\gamma)=2(\sqrt2-1)$ and $(1-\gamma)^2=3-2\sqrt2$, so
$$R_{\rm TB}=\frac{(1+dz)-(3-2\sqrt2)(1-dz)}{2(\sqrt2-1)(1-dz)^2}=\frac{1+(\sqrt2-1)z}{(1-dz)^2}.$$
In the last step the constant terms give $2(\sqrt2-1)$, the terms in $dz$ give $4-2\sqrt2$, their ratio is $\sqrt2$, and $\sqrt2\,d=\sqrt2-1$.

On the imaginary axis, $z=iy$, the squared denominator exceeds the squared numerator by $(1+d^2y^2)^2-(1+2d^2y^2)=d^4y^4\ge0$. The pole lies at $z=1/d>0$ and $R_{\rm TB}$ vanishes at infinity, so by the maximum-modulus principle $|R_{\rm TB}|\le1$ throughout the left half-plane. The method is A-stable and, with its zero limit, L-stable.

L-stability does not exclude a sign change. The numerator is negative for $z<-(1+\sqrt2)\approx-2.41$. Setting the derivative to zero gives
$$(\sqrt2-1)(1-dz)+2d\left[1+(\sqrt2-1)z\right]=0 .$$
Because $\sqrt2-1+2d=1$, the solution is $z=-1/[(\sqrt2-1)d]\approx-8.24$, where $R_{\rm TB}=-(\sqrt2-1)/2\approx-0.207$. Beyond this point the factor approaches $-4.83/|z|$. A wrong sign can appear, but each further step reduces such a mode at least about fivefold.

## A long-channel oxide transistor

Take rough values for an amorphous InGaZnO test device: channel length $L=50$ µm, $W=100$ µm, 100 nm of SiO$_2$ and $\mu=10$ cm²/Vs. The overdrive steps from 8 to 10 V. With 100 cells, $\Delta x=0.5$ µm; the time step is 10 ns. Then $C_i=34.5$ nF/cm² and $D=10\times10=100$ cm²/s.

The slowest mode decays in 25.3 ns and has $z=-0.395$. Its factors are 0.670 for the trapezoidal rule, 0.672 for TR-BDF2 and 0.674 in truth. Both methods treat it well, and alone it would not ring. The stiffest excited mode decays in 6.25 ps and has $z\approx-1600$. Its factors are $-0.9975$ and $-0.0030$. The trapezoidal rule needs 400 steps, or 4.0 µs, to reduce it by a factor $e$. This mode carries only about $10^{-5}$ of the initial contact current; the modulus of the whole current falls by $e$ in 65 steps and by $e^2$ in 220. No mode changes sign below 12.5 ps, 800 times below the chosen step, and the ringing dies before the slowest mode below about 0.8 ns. With 0.1 ns steps the current is within 5% of the reference after 1 ns.

The contact current in µA, from the linear mesh equations, is given below. The last column uses the matrix exponential, which has no time-stepping error.

| Step | Trapezoidal | TR-BDF2 | Reference |
|---|---:|---:|---:|
| 1 | −1193 | −18.7 | 38.8 |
| 2 | 1197 | 31.0 | 25.1 |
| 3 | −1114 | 15.9 | 16.9 |
| 5 | −1058 | 7.55 | 7.67 |
| 20 | 811 | 0.0195 | 0.0206 |

The scale is $WC_iD\,\Delta V/\Delta x\approx1380$ µA. After 20 steps the modes with $|z|/4$ well above 20 survive, and they hide a true current of about 0.02 µA.

The first TR-BDF2 value also has the wrong sign. The slowest mode contributes $1380\times0.04\times0.672\approx37$ µA. All other excited modes have $z<-2.41$, since $z_3\approx9z_1=-3.6$, and together they contribute about $-56$ µA. By step 5 the result is within 2% of the reference. The 5% deficit at step 20 is the accumulated error of the slow mode, $(0.6721/0.6738)^{20}\approx0.95$.

TR-BDF2 needs two solves per step, so a comparison at equal work gives the trapezoidal rule two half-steps. For small $z$, the error in $R$ is $z^3/12$ for one trapezoidal step, so it is $2(z/2)^3/12=z^3/48\approx0.021z^3$ for two half-steps. Expanding $R_{\rm TB}$ gives $0.040z^3$. The trapezoidal rule is then about twice as accurate for smooth modes, yet with 5 ns steps its current at 200 ns is still 449 µA. The advantage of TR-BDF2 here is damping.

## An edge inside the step

The ringing above assumes that the first step evaluates its old rate after the jump. Suppose instead that the gate edge, 5 ns long, lies inside the first step. The old rate is then zero, because the device was in equilibrium, and
$$e^1=e^0+\tfrac{z}{2}e^1\quad\Rightarrow\quad e^1=\frac{e^0}{1-z/2}.$$
This is a backward Euler step of length $h/2$. It reduces the stiffest mode about 800-fold before the alternation begins. The trapezoidal current is now 94 µA at step 1, but it is $+6.1$ µA at step 19 and $-5.8$ µA at step 20. The ringing is over a hundred times weaker than before and still masks the late current. TR-BDF2 gives 0.023 µA at step 20; here the edge ends before its intermediate time of 5.86 ns.

## The nonlinear channel

For the upward gate step treated here, the sign flip does not depend on linearisation. Write the channel equation as $du/dt=f(u)$. The trapezoidal rule sets $(u^{\rm new}-u^{\rm old})/h$ equal to the mean rate. For very large $h$ and bounded $u$ the left side vanishes, so $f^{\rm new}=-f^{\rm old}$. Here $f=(\mu/2)\,\partial_x^2(u^2-V^2)$, and $u^2-V^2$ vanishes at both contacts, so this quantity itself changes sign:
$$u^{\rm new}=\sqrt{2V^2-V_{\rm old}^2}=\sqrt{200-64}\approx11.66\ \text{V}.$$
With 10 ns steps and Newton iteration for the nonlinear equations, the first node goes to 11.44 V, then 8.30 V, and is still at 8.88 V after 20 steps. TR-BDF2 gives 10.02 V, then 9.96 V, and settles at 10.00 V.

## Beside a real device

A channel of 50 µm is long; display transistors are often several micrometres long, and the filling time scales as $L^2$. The gate edge may then outlast the filling, and if the time steps resolve it, the abrupt start treated here does not apply. The corners of a linear ramp can still excite weaker ringing.

Real contacts are not ideal. A rough width-normalised resistance of 10 Ω cm equals 0.35 µm of channel. Including it in the linear model does not cure the ringing. With a half cell of charge at each contact node, the trapezoidal current at step 20 becomes 1449 µA, and 1457 µA on finer meshes. Since 0.35 µm is below the cell length, other treatments of the contact give much less on 100 cells, 358 µA for a contact node without charge, and approach this value only on refinement. The gradual-channel assumption also weakens at the mesh scale. For a charge wave of period $2\Delta x=1$ µm in a thin charge sheet with air directly above it, Poisson's equation lowers the stiffest rate to 0.78 of its value, and the 400 steps to about 310. In a semiconductor film of finite thickness, the film's own permittivity lowers both further.

Mobility in these materials depends on gate voltage; a rough power of 0.3 changes it by 7% between 8 and 10 V. Traps that follow the charge are absorbed in the effective mobility. Slow exchange of electrons with traps is left out, so the very small late currents quoted here describe the model rather than a real device.

Numbers in the example were calculated in double precision.
